# Multiply excited nanocrystals under Poisson excitation of mean one: test program

```python
"""Multiply excited fraction of nanocrystals after a short pump pulse.

Result under test: if the exciton number N is Poisson distributed with mean m,
    f(m) = P(N>=2 | N>=1) = 1 - m/(exp(m)-1),   f(1) = (e-2)/(e-1).
Symbols: m = sigma*J, the mean number of excitons per nanocrystal;
sigma = absorption cross-section (cm2); J = photon fluence (1/cm2).
Material parameters are rough typical values for CdSe nanocrystals.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq


def multi_fraction(m):
    return 1.0 - m / np.expm1(m)


def poisson_terms(m, n_max=60):
    return np.array([math.exp(-m) * m**n / math.factorial(n)
                     for n in range(n_max + 1)])


def mixed_fraction(means, weights):
    """Multiply excited fraction for a weighted set of local means."""
    excited = np.sum(weights * (1 - np.exp(-means)))
    multiple = np.sum(weights * (1 - (1 + means) * np.exp(-means)))
    return multiple / excited


f_one = float(multi_fraction(1.0))

# Closed forms against explicit sums over the distribution
for m in (0.1, 0.5, 1.0, 2.0, 5.0):
    p = poisson_terms(m)
    n = np.arange(len(p))
    assert abs(p[2:].sum() / p[1:].sum() - multi_fraction(m)) < 1e-12
    assert abs((n * p).sum() - m) < 1e-12
    assert abs((n * p)[2:].sum() / m - (1 - math.exp(-m))) < 1e-12
    assert abs((n * p).sum() / p[1:].sum() - m / (1 - math.exp(-m))) < 1e-12
assert abs(f_one - (math.e - 2) / (math.e - 1)) < 1e-14

# Limits, monotonic rise and slope
grid = np.linspace(0.01, 20, 2000)
assert np.all(np.diff(multi_fraction(grid)) > 0)
assert abs(multi_fraction(1e-3) / 0.5e-3 - 1) < 1e-3
assert multi_fraction(20.0) > 0.9999
step = 1e-4
slope_numeric = (multi_fraction(1 + step) - multi_fraction(1 - step)) / (2 * step)
slope = 1 / (math.e - 1)**2
assert abs(slope_numeric - slope) < 1e-7

# Random throw: as many absorbed photons as nanocrystals
rng = np.random.default_rng(12345)
n_dots = 2_000_000
counts = np.bincount(rng.integers(0, n_dots, n_dots), minlength=n_dots)
n_excited = int(np.sum(counts >= 1))
f_random = float(np.sum(counts >= 2) / n_excited)
# five binomial standard errors of the sampled fraction
assert abs(f_random - f_one) < 5 * math.sqrt(f_one * (1 - f_one) / n_excited)

# Inputs of the example
wavelength_nm = 400.0
gap_ev = 2.0
sigma_cm2 = 2.5e-15
pulse_ps = 0.1
auger_ps = 100.0
delay_ps = 1.0
temperature_k = 300.0
two_photon_cm4s = 1e-46
diameter_spread = 0.05
bleach = 0.05
absorbance = 0.1
pump_um, probe_um = 300.0, 150.0
sigma_error = 0.20

photon_j = const.h * const.c / (wavelength_nm * 1e-9)
photon_ev = photon_j / const.e
fluence = 1 / sigma_cm2
energy_mj = fluence * photon_j * 1e3
assert photon_ev < 2 * gap_ev  # carrier multiplication is closed by energy

# Rate equations through a Gaussian pulse
n_top = 25
birth = np.zeros((n_top + 1, n_top + 1))
for k in range(n_top):
    birth[k, k] -= 1
    birth[k + 1, k] += 1
ground = np.zeros(n_top + 1)
ground[0] = 1
width = pulse_ps / (2 * math.sqrt(2 * math.log(2)))


def pulse_rate(t):
    shape = math.exp(-t**2 / (2 * width**2)) / (width * math.sqrt(2 * math.pi))
    return sigma_cm2 * fluence * shape


solution = solve_ivp(lambda t, y: pulse_rate(t) * (birth @ y), (-0.5, 0.5),
                     ground, max_step=0.01, rtol=1e-9, atol=1e-12)
p_pulse = solution.y[:, -1]
p_one = poisson_terms(1.0, n_top)
assert np.max(np.abs(p_pulse - p_one)) < 1e-6

# Mean that keeps the multiply excited fraction at 10 percent
m_ten = brentq(lambda m: multi_fraction(m) - 0.10, 1e-3, 1.0)
p_ten = poisson_terms(m_ten)
assert abs(p_ten[2:].sum() / p_ten[1:].sum() - 0.10) < 1e-10

# Pump profile seen by a Gaussian probe (radii at 1/e2 of the intensity)
x, wx = np.polynomial.legendre.leggauss(100)
r = 2.5 * probe_um * (x + 1)
w_beam = wx * r * np.exp(-2 * r**2 / probe_um**2)
w_beam /= w_beam.sum()
m_beam = np.exp(-2 * r**2 / pump_um**2)
mean_beam = np.sum(w_beam * m_beam)
area_ratio = (pump_um / probe_um)**2
assert abs(mean_beam - area_ratio / (area_ratio + 1)) < 1e-8
f_beam = mixed_fraction(m_beam, w_beam)

# Attenuation through the sample
z, wz = (x + 1) / 2, wx / 2
m_depth = 10**(-absorbance * z)
mean_depth = np.sum(wz * m_depth)
assert abs(mean_depth - (1 - 10**(-absorbance))
           / (absorbance * math.log(10))) < 1e-12
f_depth = mixed_fraction(m_depth, wz)
f_both = mixed_fraction(np.outer(m_beam, m_depth), np.outer(w_beam, wz))
assert f_both < min(f_beam, f_depth) < f_one


# Diameter spread, cross-section proportional to volume, mean held at one
def size_fraction(spread):
    h, wh = np.polynomial.hermite_e.hermegauss(40)
    wh = wh / wh.sum()
    volume = (1 + spread * h)**3
    means = volume / np.sum(wh * volume)
    return mixed_fraction(means, wh), np.sum(wh * (means - 1)**2)


f_size, variance_size = size_fraction(diameter_spread)
f_small, variance_small = size_fraction(0.01)
predicted_shift = f_one * variance_small / (2 * (math.e - 1))
assert abs((f_small - f_one) / predicted_shift - 1) < 0.01

# Cross-section falling linearly with the excitons already present
n_sites = round(1 / bleach)
bleached = np.zeros((n_sites + 1, n_sites + 1))
for k in range(n_sites):
    bleached[k, k] -= 1 - bleach * k
    bleached[k + 1, k] += 1 - bleach * k
p_bleach = expm(bleached)[:, 0]
fill = 1 - math.exp(-bleach)  # independent filling of equal sites
p_sites = np.array([math.comb(n_sites, k) * fill**k * (1 - fill)**(n_sites - k)
                    for k in range(n_sites + 1)])
assert np.max(np.abs(p_bleach - p_sites)) < 1e-10
f_bleach = p_bleach[2:].sum() / p_bleach[1:].sum()
mean_bleach = np.sum(np.arange(n_sites + 1) * p_bleach)

# Auger loss N -> N-1 at rate N^2 (N-1)/(4 tau), tau = biexciton lifetime
auger = np.zeros_like(birth)
for k in range(2, n_top + 1):
    rate = k**2 * (k - 1) / (4 * auger_ps)
    auger[k, k] -= rate
    auger[k - 1, k] += rate
p_end = expm(birth + auger * pulse_ps) @ ground
p_late = expm(auger * delay_ps) @ p_end
f_end = p_end[2:].sum() / p_end[1:].sum()
f_late = p_late[2:].sum() / p_late[1:].sum()
first_order_loss = p_one[2] / p_one[1:].sum() * delay_ps / auger_ps
assert abs((f_end - f_late) / first_order_loss - 1) < 0.02
assert f_late < f_end < f_one

# Two-photon absorption for a flat pulse, and thermal excitation
extra_mean = two_photon_cm4s * fluence**2 / (pulse_ps * 1e-12)
thermal = math.exp(-gap_ev * const.e / (const.k * temperature_k))
assert extra_mean < 1e-2 and thermal < 1e-20

print("INPUTS (rough typical CdSe values)")
print(f"pump wavelength: {wavelength_nm:.0f} nm")
print(f"gap: {gap_ev:.1f} eV")
print(f"cross-section: {sigma_cm2:.1e} cm2")
print(f"pulse length: {pulse_ps:.1f} ps")
print(f"biexciton Auger lifetime: {auger_ps:.0f} ps")
print(f"temperature: {temperature_k:.0f} K")
print("DOSE FOR MEAN ONE")
print(f"photon energy: {photon_ev:.3f} eV")
print(f"photon fluence: {fluence:.2e} 1/cm2")
print(f"energy fluence: {energy_mj:.3f} mJ/cm2")
print("POPULATIONS AT MEAN ONE (share of all crystals)")
for k in range(4):
    print(f"P({k}): {p_one[k]:.4f}")
print(f"P(N>=1): {1 - math.exp(-1):.4f}")
print(f"P(N>=2): {1 - 2 * math.exp(-1):.4f}")
print("RESULT")
print(f"multiply excited / excited: {f_one:.5f} = {100 * f_one:.1f} percent")
print(f"same, random throw: {f_random:.4f} ({n_dots} crystals)")
print(f"excitons per excited crystal: {1 / (1 - math.exp(-1)):.4f}")
print(f"share of excitons in N>=2 crystals: {1 - math.exp(-1):.4f}")
print(f"slope df/dm at m=1: {slope:.4f}")
print(f"mean for f = 0.10: {m_ten:.4f}")
print(f"energy fluence for f = 0.10: {m_ten * energy_mj:.4f} mJ/cm2")
print("NEGLECTED EFFECTS (f, one at a time)")
print(f"sigma {100 * sigma_error:.0f} percent lower: "
      f"{multi_fraction(1 - sigma_error):.4f}")
print(f"sigma {100 * sigma_error:.0f} percent higher: "
      f"{multi_fraction(1 + sigma_error):.4f}")
print(f"pump, probe radii: {pump_um:.0f}, {probe_um:.0f} um")
print(f"beam profile: f {f_beam:.4f}, average mean {mean_beam:.4f}")
print(f"uniform dose of that mean: f {multi_fraction(mean_beam):.4f}")
print(f"absorbance {absorbance:.1f}: f {f_depth:.4f}, "
      f"average mean {mean_depth:.4f}")
print(f"beam profile and absorbance: f {f_both:.4f}")
print(f"diameter spread {100 * diameter_spread:.0f} percent: f {f_size:.4f}")
print(f"relative spread of sigma: {math.sqrt(variance_size):.4f}")
print(f"sigma falls {100 * bleach:.0f} percent per exciton: f {f_bleach:.4f}, "
      f"mean {mean_bleach:.4f}")
print(f"Auger loss, end of pulse: f {f_end:.5f}")
print(f"Auger loss, {delay_ps:.0f} ps later: f {f_late:.5f}")
print(f"two-photon coefficient (rough): {two_photon_cm4s:.0e} cm4 s")
print(f"two-photon addition to mean: {extra_mean:.1e}")
print(f"thermal factor exp(-gap/kT): {thermal:.1e}")
print(f"photon energy / gap: {photon_ev / gap_ev:.3f}")
print("checks complete")
```

Printed output:

```
INPUTS (rough typical CdSe values)
pump wavelength: 400 nm
gap: 2.0 eV
cross-section: 2.5e-15 cm2
pulse length: 0.1 ps
biexciton Auger lifetime: 100 ps
temperature: 300 K
DOSE FOR MEAN ONE
photon energy: 3.100 eV
photon fluence: 4.00e+14 1/cm2
energy fluence: 0.199 mJ/cm2
POPULATIONS AT MEAN ONE (share of all crystals)
P(0): 0.3679
P(1): 0.3679
P(2): 0.1839
P(3): 0.0613
P(N>=1): 0.6321
P(N>=2): 0.2642
RESULT
multiply excited / excited: 0.41802 = 41.8 percent
same, random throw: 0.4180 (2000000 crystals)
excitons per excited crystal: 1.5820
share of excitons in N>=2 crystals: 0.6321
slope df/dm at m=1: 0.3387
mean for f = 0.10: 0.2071
energy fluence for f = 0.10: 0.0411 mJ/cm2
NEGLECTED EFFECTS (f, one at a time)
sigma 20 percent lower: 0.3472
sigma 20 percent higher: 0.4828
pump, probe radii: 300, 150 um
beam profile: f 0.3545, average mean 0.8000
uniform dose of that mean: f 0.3472
absorbance 0.1: f 0.3816, average mean 0.8932
beam profile and absorbance: f 0.3229
diameter spread 5 percent: f 0.4207
relative spread of sigma: 0.1496
sigma falls 5 percent per exciton: f 0.4032, mean 0.9754
Auger loss, end of pulse: f 0.41793
Auger loss, 1 ps later: f 0.41501
two-photon coefficient (rough): 1e-46 cm4 s
two-photon addition to mean: 1.6e-04
thermal factor exp(-gap/kT): 2.5e-34
photon energy / gap: 1.550
checks complete
```
